# The oxygen chemical potential from the partition functions of O2: a program that tests the result

```python
"""Oxygen-atom chemical potential from the partition functions of O2.

Result under test, for an ideal gas of 16O2 (triplet ground state):
  dmu = -(kT/2) ln[ kT/(p Lam^3) * T/(2 theta) * 1/(1-exp(-hbar w/kT)) * 3 ]
which is close to -1.10 eV at T = 1000 K and p = 1 atm.
  dmu    chemical potential per O atom minus half the 0 K enthalpy of O2
  Lam    thermal wavelength h/sqrt(2 pi m kT), m = mass of the molecule
  theta  rotational temperature hbar^2/(2 I k), I = moment of inertia
  w      harmonic angular frequency of the bond
Energy zero: vibrational ground level of the rotationless molecule.
Bond length and frequency come from a PBE/def2-TZVP potential curve.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq
from pyscf import gto, dft, lib

lib.num_threads(1)
k, h, hbar, eV = sc.k, sc.h, sc.hbar, sc.e
k_eV = k / eV
atom_mass_u = 15.9949                      # 16O, input
m_atom = atom_mass_u * sc.atomic_mass
m_mol, m_red = 2 * m_atom, m_atom / 2
T0, p_atm, p_low = 1000.0, sc.atm, 1e-3 * sc.torr
to_cm = eV / (h * sc.c * 100)              # eV -> cm^-1


# ---------- electronic structure: potential curve of triplet O2 ----------
def run_scf(r, dm=None):
    mol = gto.M(atom=[["O", (0, 0, -r / 2)], ["O", (0, 0, r / 2)]],
                basis="def2-tzvp", spin=2, unit="Angstrom", verbose=0)
    mf = dft.UKS(mol)
    mf.xc = "pbe"
    mf.conv_tol = 1e-9
    mf.kernel(dm0=dm)
    assert mf.converged
    return mf


hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
r_check = 1.22
mf_check = run_scf(r_check)
dm_start = mf_check.make_rdm1()
r_nodes = np.linspace(1.02, 1.50, 7)
e_nodes = np.array([run_scf(r, dm_start).e_tot for r in r_nodes]) * hartree_eV
e_shift = e_nodes.min()
curve = np.polynomial.Polynomial.fit(r_nodes, e_nodes - e_shift, 6)
curve_error = curve(r_check) - (mf_check.e_tot * hartree_eV - e_shift)
assert abs(curve_error) < 1e-3             # eV, point not used in the curve

r_e = brentq(curve.deriv(1), 1.12, 1.32)   # angstrom
force_const = curve.deriv(2)(r_e) * eV * 1e20
omega = np.sqrt(force_const / m_red)
theta = hbar**2 / (2 * m_red * (r_e * 1e-10)**2 * k)
quantum_eV = hbar * omega / eV

# Sign of the electronic determinant under a half-turn about the x axis.
rng = np.random.default_rng(1)
pts = rng.normal(scale=1.5, size=(500, 3))
turned = pts * np.array([1, -1, -1])
ao, ao_turned = [mf_check.mol.eval_gto("GTOval_sph", np.ascontiguousarray(x))
                 for x in (pts, turned)]
half_turn_sign = 1.0
for s in (0, 1):
    occ = mf_check.mo_coeff[s][:, mf_check.mo_occ[s] > 0.5]
    rep = np.linalg.lstsq(ao @ occ, ao_turned @ occ, rcond=None)[0]
    half_turn_sign *= np.linalg.det(rep)
assert abs(half_turn_sign + 1) < 1e-2      # odd, so only odd N is allowed


# ---------- closed formula ----------
def wavelength(T, mass=m_mol):
    return h / np.sqrt(2 * np.pi * mass * k * T)


def factors(T, p, th=theta, w=omega):
    return np.array([k * T / (p * wavelength(T)**3), T / (2 * th),
                     -1 / np.expm1(-hbar * w / (k * T)), 3.0])


def dmu(T, p, th=theta, w=omega):
    return -0.5 * k_eV * T * np.log(factors(T, p, th, w)).sum()


# ---------- direct sum over computed rotation-vibration levels ----------
n_grid = 70
box = r_nodes[-1] - r_nodes[0]
j = np.arange(1, n_grid + 1)
r_grid = r_nodes[0] + j * box / (n_grid + 1)
sines = np.sqrt(2 / (n_grid + 1)) * np.sin(np.outer(j, j) * np.pi / (n_grid + 1))
kin_unit = hbar**2 / (2 * m_red) / eV * 1e20        # eV angstrom^2
kinetic = (sines * (kin_unit * (j * np.pi / box)**2)) @ sines.T


def radial_levels(N):
    v_eff = curve(r_grid) + kin_unit * N * (N + 1) / r_grid**2
    return np.linalg.eigvalsh(kinetic + np.diag(v_eff))


rotationless = radial_levels(0)
level_E, level_g = [], []
for N in range(1, 132, 2):
    states = sum(2 * J + 1 for J in range(abs(N - 1), N + 2))   # spin 1
    level_E.append(radial_levels(N) - rotationless[0])
    level_g.append(np.full(n_grid, states))
level_E, level_g = np.concatenate(level_E), np.concatenate(level_g)


def dmu_levels(T, p):
    z = np.sum(level_g * np.exp(-level_E / (k_eV * T)))
    return -0.5 * k_eV * T * np.log(k * T / (p * wavelength(T)**3) * z)


temps = [300.0, 600.0, 1000.0, 1300.0]
for T in temps:      # 2 meV allows for anharmonicity and bond stretching
    assert abs(dmu(T, p_atm) - dmu_levels(T, p_atm)) < 2e-3
value = dmu(T0, p_atm)
value_low = dmu(T0, p_low)
assert abs(value + 1.10) < 0.005
assert abs(dmu_levels(T0, p_atm) + 1.10) < 0.005

# Translation: explicit sum over the levels of a one-dimensional box.
L_box = 1e-6
n = np.arange(1, 1_000_001, dtype=float)
box_sum = np.exp(-h**2 * n**2 / (8 * m_mol * L_box**2 * k * T0)).sum()
assert abs(box_sum - (L_box / wavelength(T0) - 0.5)) < 1e-3

# Rotation: odd and even rotor sums against the classical half.
N_all = np.arange(0, 400)
terms = (2 * N_all + 1) * np.exp(-theta * N_all * (N_all + 1) / T0)
odd_sum, even_sum = terms[1::2].sum(), terms[0::2].sum()
for rotor_sum in (odd_sum, even_sum):
    assert abs(rotor_sum / (T0 / (2 * theta)) - 1 - theta / (3 * T0)) < 1e-5

# Vibration: explicit sum over harmonic levels.
vib_sum = np.exp(-np.arange(400) * hbar * omega / (k * T0)).sum()
assert abs(vib_sum / factors(T0, p_atm)[2] - 1) < 1e-10

# Free-energy change when one molecule is added at fixed volume.
mp.mp.dps = 40
for p in (p_atm, p_low):
    count = 10**7
    volume = count * k * T0 / p
    q_one = mp.mpf(volume / wavelength(T0)**3 * 3 * odd_sum * vib_sum)

    def free_energy(num):
        return -k_eV * T0 * (num * mp.log(q_one) - mp.loggamma(num + 1))
    added = float(free_energy(count + 1) - free_energy(count))
    assert abs(added / 2 - dmu(T0, p)) < 1e-4    # rotor correction remains

# Entropy and enthalpy from level populations against the formula's slope.
boltz = level_g * np.exp(-level_E / (k_eV * T0))
z_int = boltz.sum()
prob = boltz / z_int
E_int = np.sum(prob * level_E)
S_int = k_eV * np.sum(prob * (level_E / (k_eV * T0) + np.log(z_int)))
S_tr = k_eV * (2.5 + np.log(factors(T0, p_atm)[0]))
H_mol, S_mol = 2.5 * k_eV * T0 + E_int, S_int + S_tr
slope = (dmu(T0 + 0.5, p_atm) - dmu(T0 - 0.5, p_atm)) / 1.0
assert abs(-2 * slope / S_mol - 1) < 5e-3
assert abs(2 * (value - T0 * slope) - H_mol) < 5e-3

# ---------- size of neglected effects; inputs marked rough ----------
kT = k_eV * T0
anharmonic = dmu_levels(T0, p_atm) - value
N1_shift = -0.5 * level_E.min()
fine_cm, singlet_eV, virial_cm3, bond_eV, mode_eV = 4.0, 1.0, 20.0, 5.1, 0.05
fine_shift = 0.5 * fine_cm / to_cm
singlet_shift = -0.5 * kT * np.log1p(2 / 3 * np.exp(-singlet_eV / kT))
virial_shift = 0.5 * virial_cm3 * 1e-6 / sc.N_A * p_atm / eV
p_atoms = (9 * k * T0 / wavelength(T0, m_atom)**3
           * np.exp((value - bond_eV / 2) / kT))
degeneracy = p_atm * wavelength(T0)**3 / (k * T0)
solid_vib = -3 * kT * np.log(2 * np.sinh(mode_eV / (2 * kT)))
assert max(map(abs, (anharmonic, N1_shift, fine_shift, singlet_shift,
                     virial_shift))) < 2e-3
assert p_atoms / p_atm < 1e-6 and degeneracy < 1e-6

# ---------- printed numbers ----------
print(f"Mass of 16O (input): {atom_mass_u:.4f} u")
print(f"Mass of O2: {m_mol:.5e} kg")
print(f"PBE bond length: {r_e:.4f} angstrom")
print(f"PBE harmonic wavenumber: {quantum_eV * to_cm:.1f} cm^-1")
print(f"PBE 0-1 spacing, anharmonic: "
      f"{(rotationless[1] - rotationless[0]) * to_cm:.1f} cm^-1")
print(f"Vibrational quantum: {quantum_eV:.5f} eV")
print(f"Error of curve at unused point: {curve_error * 1e3:.4f} meV")
print(f"Half-turn sign of electronic state: {half_turn_sign:.4f}")
print(f"Rotational temperature theta: {theta:.4f} K")
print(f"Vibrational temperature: {hbar * omega / k:.1f} K")
print(f"Temperature: {T0:.0f} K; pressure: {p_atm:.0f} Pa")
print(f"kT: {kT:.6f} eV")
print(f"Thermal wavelength: {wavelength(T0):.4e} m")
print(f"Box sum, L = 1 um: {box_sum:.3f}; L/Lam: {L_box / wavelength(T0):.3f}")
print(f"Rotor sums odd, even: {odd_sum:.4f}, {even_sum:.4f}")
for name, f in zip(("translation", "rotation", "vibration", "spin"),
                   factors(T0, p_atm)):
    print(f"Factor {name}: {f:.5e}; ln: {np.log(f):.4f}; "
          f"share of dmu: {-0.5 * kT * np.log(f):.4f} eV")
print(f"Sum of logarithms: {np.log(factors(T0, p_atm)).sum():.4f}")
print(f"dmu, formula, 1000 K, 1 atm: {value:.4f} eV")
print(f"dmu in molar unit: {value * eV * sc.N_A / 1e3:.2f} kJ/mol O")
print(f"dmu, direct level sum: {dmu_levels(T0, p_atm):.4f} eV")
print(f"Half of H(T)-H(0), levels: {H_mol / 2:.4f} eV")
print(f"Half of T*S, levels: {T0 * S_mol / 2:.4f} eV")
print(f"Entropy of O2, levels: {S_mol * eV * sc.N_A:.2f} J/(mol K)")
print(f"Entropy of O2, slope: {-2 * slope * eV * sc.N_A:.2f} J/(mol K)")
for T in temps:
    print(f"1 atm, {T:.0f} K: formula {dmu(T, p_atm):.4f} eV, "
          f"levels {dmu_levels(T, p_atm):.4f} eV")
print(f"Low pressure: 1e-3 Torr = {p_low:.5f} Pa")
print(f"Pressure term at 1e-3 Torr: {value_low - value:.4f} eV")
print(f"dmu at 1000 K, 1e-3 Torr: {value_low:.4f} eV")
print(f"Vacancy factor vs dmu=0, 1 atm: {np.exp(-value / kT):.3e}")
print(f"Vacancy factor vs dmu=0, 1e-3 Torr: {np.exp(-value_low / kT):.3e}")
print(f"Mistake, spin omitted: {0.5 * kT * np.log(3):+.4f} eV")
print(f"Mistake, symmetry number omitted: {-0.5 * kT * np.log(2):+.4f} eV")
print(f"Mistake, zero-point counted twice: {quantum_eV / 4:+.4f} eV")
print(f"Bond 1% shorter: "
      f"{(dmu(T0, p_atm, theta / 0.99**2) - value) * 1e3:+.3f} meV")
print(f"Frequency 2% higher: "
      f"{(dmu(T0, p_atm, theta, 1.02 * omega) - value) * 1e3:+.3f} meV")
print(f"Anharmonicity and stretching: {anharmonic * 1e3:+.3f} meV")
print(f"Reference moved to unsplit N=1 level: {N1_shift * 1e3:+.3f} meV")
print(f"Fine structure (rough {fine_cm:.0f} cm^-1), at most: "
      f"{fine_shift * 1e3:.2f} meV")
print(f"Singlet (rough {singlet_eV:.1f} eV): {singlet_shift * 1e3:+.1e} meV")
print(f"Non-ideal gas (rough {virial_cm3:.0f} cm3/mol): "
      f"{virial_shift * 1e3:+.1e} meV")
print(f"O-atom/O2 pressure ratio (rough bond {bond_eV:.1f} eV): "
      f"{p_atoms / p_atm:.0e}")
print(f"Degeneracy p Lam^3/kT: {degeneracy:.1e}")
print(f"Oxide: 3 lost modes (rough {mode_eV * 1e3:.0f} meV) add to "
      f"vacancy energy: {solid_vib:+.2f} eV")
print("no test failed")
```

It prints:

```
Mass of 16O (input): 15.9949 u
Mass of O2: 5.31203e-26 kg
PBE bond length: 1.2188 angstrom
PBE harmonic wavenumber: 1555.5 cm^-1
PBE 0-1 spacing, anharmonic: 1535.9 cm^-1
Vibrational quantum: 0.19286 eV
Error of curve at unused point: 0.0270 meV
Half-turn sign of electronic state: -1.0000
Rotational temperature theta: 2.0416 K
Vibrational temperature: 2238.0 K
Temperature: 1000 K; pressure: 101325 Pa
kT: 0.086173 eV
Thermal wavelength: 9.7610e-12 m
Box sum, L = 1 um: 102448.060; L/Lam: 102448.560
Rotor sums odd, even: 245.0668, 245.0668
Factor translation: 1.46516e+08; ln: 18.8026; share of dmu: -0.8101 eV
Factor rotation: 2.44900e+02; ln: 5.5009; share of dmu: -0.2370 eV
Factor vibration: 1.11941e+00; ln: 0.1128; share of dmu: -0.0049 eV
Factor spin: 3.00000e+00; ln: 1.0986; share of dmu: -0.0473 eV
Sum of logarithms: 25.5149
dmu, formula, 1000 K, 1 atm: -1.0994 eV
dmu in molar unit: -106.07 kJ/mol O
dmu, direct level sum: -1.1000 eV
Half of H(T)-H(0), levels: 0.1629 eV
Half of T*S, levels: 1.2628 eV
Entropy of O2, levels: 243.69 J/(mol K)
Entropy of O2, slope: 243.47 J/(mol K)
1 atm, 300 K: formula -0.2739 eV, levels -0.2740 eV
1 atm, 600 K: formula -0.6111 eV, levels -0.6114 eV
1 atm, 1000 K: formula -1.0994 eV, levels -1.1000 eV
1 atm, 1300 K: formula -1.4853 eV, levels -1.4863 eV
Low pressure: 1e-3 Torr = 0.13332 Pa
Pressure term at 1e-3 Torr: -0.5834 eV
dmu at 1000 K, 1e-3 Torr: -1.6828 eV
Vacancy factor vs dmu=0, 1 atm: 3.471e+05
Vacancy factor vs dmu=0, 1e-3 Torr: 3.026e+08
Mistake, spin omitted: +0.0473 eV
Mistake, symmetry number omitted: -0.0299 eV
Mistake, zero-point counted twice: +0.0482 eV
Bond 1% shorter: +0.866 meV
Frequency 2% higher: +0.225 meV
Anharmonicity and stretching: -0.613 meV
Reference moved to unsplit N=1 level: -0.175 meV
Fine structure (rough 4 cm^-1), at most: 0.25 meV
Singlet (rough 1.0 eV): -2.6e-04 meV
Non-ideal gas (rough 20 cm3/mol): +1.1e-02 meV
O-atom/O2 pressure ratio (rough bond 5.1 eV): 2e-10
Degeneracy p Lam^3/kT: 6.8e-09
Oxide: 3 lost modes (rough 50 meV) add to vacancy energy: +0.14 eV
no test failed
```
